\section*{Gap narrowing by a dilute electron–hole gas in GaAs}

\section*{Exercise}

A sample of GaAs at temperature $T$ contains a neutral gas of free electrons and holes, with $n$ of each per unit volume. The gas is dilute, so both species obey Boltzmann statistics. Each band edge is parabolic and isotropic, with masses $m_e$ and $m_h$. Without the carriers the crystal screens slow, long-wavelength fields with $\varepsilon=\varepsilon_0\varepsilon_r$.

\begin{enumerate}
\item[(a)] Find the change of the band gap caused by the carriers in static GW, to leading order in the density.
\item[(b)] Show that its size varies as $\sqrt{n/T}$, the root covering the whole ratio.
\item[(c)] Evaluate it for $n=10^{15}\,\mathrm{cm^{-3}}$, $T=300$~K, $\varepsilon_r=12.9$, $m_e=0.067\,m_0$, $m_h=0.5\,m_0$, and judge the result.
\end{enumerate}

The change is measured from the carrier-free crystal at the same $T$; the lattice's own thermal gap shift is not part of it. In (b), $\varepsilon_r$ and the masses are held fixed.

\section*{Hints}

\begin{enumerate}
\item Static GW has two parts, screened exchange and the Coulomb hole. Write down how each changes when $W$ becomes $W+\Delta W$.
\item Compare the distance over which $\Delta W$ varies with the range of the density matrix of a filled valence band.
\item For slowly varying potentials, the static response of a Boltzmann gas follows from $-\partial f/\partial E=f/k_BT$. Both species screen.
\item You need $\Delta W$ at zero separation. Subtract the two interactions before integrating over wave vector.
\end{enumerate}

\section*{Solution}

\subsection*{From the self-energy to the gap}

The static GW self-energy, for one spin, is
\begin{equation}
\Sigma(\mathbf r,\mathbf r')=-\rho(\mathbf r,\mathbf r')W(\mathbf r,\mathbf r')
+\tfrac12\delta(\mathbf r-\mathbf r')\,[W-v](\mathbf r,\mathbf r),
\end{equation}
where $\rho$ is the density matrix of the occupied states, $v$ the bare and $W$ the statically screened interaction. The first term is screened exchange. The second, the Coulomb hole, is the energy of an added charge in the polarization it induces; the factor $\tfrac12$ is that of a linear response built up together with the charge.

The carriers change $W$ by $\Delta W$ and $\rho$ from its filled-valence value $\rho_v$ to $\rho_v+\delta\rho$. The bare $v$ is unchanged, and the average Hartree potential vanishes by neutrality. Therefore
\begin{equation}
\Delta\Sigma=-\rho_v\,\Delta W+\tfrac12\delta(\mathbf r-\mathbf r')\Delta W-\delta\rho\,(W+\Delta W) .
\label{eq:ds}
\end{equation}
The last term is exchange with the free carriers. It is of higher order in the density, as Variation~2 shows, and is dropped here.

In an insulator $\rho_v(\mathbf r,\mathbf r')$ decays within a few atomic distances, whereas $\Delta W$ varies over the screening length of a dilute gas. Wherever $\rho_v$ is appreciable we may thus replace $\Delta W(\mathbf r,\mathbf r')$ by its value at zero separation, $\Delta W(0)$. Acting on a wave function, $\rho_v$ is the projector $P_v$ onto the valence bands, so
\begin{equation}
\Delta\Sigma\simeq\Delta W(0)\left(\tfrac12-P_v\right).
\end{equation}
This operator does not mix bands. For a conduction state $P_v=0$ and the shift is $+\tfrac12\Delta W(0)$; for a valence state $P_v=1$ and it is $-\tfrac12\Delta W(0)$. The gap changes by the difference,
\begin{equation}
\Delta E_g=\tfrac12\Delta W(0)-\left[-\tfrac12\Delta W(0)\right]=\Delta W(0).
\label{eq:gap}
\end{equation}
Added screening makes $\Delta W(0)$ negative: the conduction edge falls, the valence edge rises, and the gap narrows.

The replacement can be tested on a ring of 800 sites with alternating site energies $\mp0.5$, hopping $-1$ and a filled lower band. Take $\Delta W(r)=-(1-e^{-\kappa r})/r$, with $r$ in site spacings, and keep the full nonlocal self-energy. The gap shift divided by $|\Delta W(0)|$ is $-0.988$ for $\kappa=0.01$ and $-0.994$ for $\kappa=0.005$. The error halves with $\kappa$, as expected from the first neglected term, since $-(1-e^{-\kappa r})/r=-\kappa+\tfrac12\kappa^2r-\dots$

\subsection*{Debye screening}

A static potential energy $U_{\mathbf q}$ changes the density of one species by $-\Pi(q)U_{\mathbf q}$, where first-order perturbation theory gives
\begin{equation}
\Pi(q)=2\int\!\frac{d^3k}{(2\pi)^3}\,
\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}} .
\label{eq:pi}
\end{equation}
The factor 2 counts spin. As $q\to0$ the fraction becomes $-\partial f/\partial E=f/k_BT$, and since $2\int d^3k\,f/(2\pi)^3=n$,
\begin{equation}
\Pi(0)=\frac{n}{k_BT}.
\end{equation}
The mass has dropped out. Electrons and holes respond with opposite charge to potentials of opposite sign, so their screening contributions add: $\Pi_{\rm tot}=2n/k_BT$.

Without carriers the interaction is $W_0(q)=e^2/(\varepsilon q^2)$. With them,
\begin{equation}
W(q)=\frac{W_0}{1+W_0\Pi_{\rm tot}}=\frac{e^2}{\varepsilon(q^2+\kappa^2)},\qquad
\kappa^2=\frac{e^2\Pi_{\rm tot}}{\varepsilon}=\frac{2ne^2}{\varepsilon k_BT}.
\label{eq:kappa}
\end{equation}
The Debye length is $1/\kappa$. At zero separation each interaction diverges, but the difference is finite:
\begin{align}
\Delta W(0)&=\frac{e^2}{\varepsilon}\int\!\frac{d^3q}{(2\pi)^3}
\left[\frac1{q^2+\kappa^2}-\frac1{q^2}\right]\nonumber\\
&=-\frac{e^2}{2\pi^2\varepsilon}\int_0^\infty\!\frac{\kappa^2\,dq}{q^2+\kappa^2}
=-\frac{e^2}{2\pi^2\varepsilon}\,\frac{\pi\kappa}{2}
=-\frac{e^2\kappa}{4\pi\varepsilon}.
\label{eq:w0}
\end{align}
The second line used $d^3q=4\pi q^2dq$, whose $q^2$ cancels the $1/q^2$ of the combined fraction.

\subsection*{The scaling law}

Equations (\ref{eq:gap}), (\ref{eq:kappa}) and (\ref{eq:w0}) give
\begin{equation}
\boxed{\;\Delta E_g=-\frac{e^2\kappa}{4\pi\varepsilon}
=-\frac{e^3}{4\pi\varepsilon^{3/2}}\sqrt{\frac{2n}{k_BT}}\;}
\label{eq:result}
\end{equation}
which proves (b). More carriers screen better. Hotter carriers screen worse, because thermal motion opposes their rearrangement around a charge. The root arises because the energy is proportional to the inverse screening length, while the carriers' response fixes its square.

\subsection*{Numbers}

Use $e^2/4\pi\varepsilon_0=1.43996$~eV\,nm, $k_BT=0.025852$~eV and $n=10^{-6}\,\mathrm{nm^{-3}}$:
\begin{align}
\kappa^2&=\frac{4\pi(1.43996)(2\times10^{-6})}{12.9\times0.025852}\,\mathrm{nm^{-2}}
=1.085\times10^{-4}\,\mathrm{nm^{-2}},\\
|\Delta E_g|&=\frac{1.43996\times0.010417}{12.9}\,\mathrm{eV}=1.16\,\mathrm{meV}.
\end{align}
The Debye length is 96~nm, and each edge moves by 0.58~meV.

For comparison, a fuller static calculation keeps Fermi statistics, the $q$ dependence of $\Pi$, and screened exchange with the free carriers. At 300~K it gives:
\begin{center}
\begin{tabular}{ccc}
$n$ (cm$^{-3}$) & Eq.~(\ref{eq:result}) (meV) & fuller static (meV)\\
$10^{13}$ & 0.1163 & 0.1165\\
$10^{14}$ & 0.368 & 0.369\\
$10^{15}$ & 1.163 & 1.178\\
$10^{16}$ & 3.677 & 3.784\\
$10^{17}$ & 11.63 & 11.82
\end{tabular}
\end{center}
At $10^{13}\,\mathrm{cm^{-3}}$ its local exponents are $0.501$ in $n$ and $-0.500$ in $T$, computed without assuming the law. At $10^{15}\,\mathrm{cm^{-3}}$ they are $0.5055$ and $-0.4973$.

\subsection*{When the result holds}

The range of $\rho_v$ must be short against the Debye length, as assumed in the derivation. The resulting error is of relative order $\kappa$ times that range and is not included in the fuller static values. A two-band estimate for GaAs ($E_g=1.42$~eV, range about 1.3~nm) suggests that it reduces the narrowing by roughly 0.3\% at $10^{15}$ and 3\% at $10^{17}\,\mathrm{cm^{-3}}$. Four further parameters must be small.
\begin{itemize}
\item \emph{Degeneracy.} With the thermal wavelength $\lambda=\sqrt{2\pi\hbar^2/mk_BT}$, equal to 16.6~nm for electrons and 6.1~nm for holes, the occupation at the band edge is $n\lambda^3/2$. It is 0.0023 for electrons and smaller for holes.
\item \emph{Wavelength over Debye length.} For electrons $\kappa\lambda_e=0.17$. The resulting loss of screening lowers the shift by only the fraction $\kappa\lambda/16$ per species (Variation~2).
\item \emph{Free-carrier exchange.} Its ratio to the Debye term is $n(\lambda_e^2+\lambda_h^2)/\kappa=0.030$ (Variation~2).
\item \emph{Coupling.} Linear screening needs $e^2\kappa/4\pi\varepsilon\ll k_BT$. The ratio is 0.045, and a Debye sphere holds about 7 carriers.
\end{itemize}
The coupling grows as $\sqrt n$ and reaches 0.45 at $10^{17}\,\mathrm{cm^{-3}}$, where a Debye sphere holds fewer than one carrier. The close agreement in the last row of the table therefore does not validate the formula there: both columns assume linear screening.

Bound pairs are also neglected. A pair in the exciton ground state has Boltzmann weight $e^{E_b/k_BT}$, while free relative motion offers $\lambda_r^{-3}$ states per volume, with $\lambda_r^2=\lambda_e^2+\lambda_h^2$ because the reduced mass obeys $1/m_r=1/m_e+1/m_h$. Spin and centre-of-mass factors cancel, so the ratio of ground-state excitons to free pairs is $n\lambda_r^3e^{E_b/k_BT}$. With the unscreened hydrogen-like $E_b=4.8$~meV of this model it is 0.7\%; Debye screening lowers the binding to 3.8~meV and the ratio to 0.6\%. Excited bound states are not counted in this figure. Because $E_b\ll k_BT$, each orbital state that survives screening adds nearly as much, about 0.6\%, and with six orbital states bound in the screened potential (1s, 2s, three 2p and, barely, 3s) the total bound fraction is about 3\%. Pairs bound by much less than $k_BT$ are, however, hardly distinct from free ones.

\subsection*{Beside real GaAs}

The parameters are rough typical values for GaAs, and $10^{15}\,\mathrm{cm^{-3}}$ represents photoexcited material doped well below that density, so that $n\simeq p$. Laser diodes work at roughly $10^{18}\,\mathrm{cm^{-3}}$, where $n\lambda_e^3/2$ would exceed one and Eq.~(\ref{eq:result}) does not apply. Doped devices break the assumption $n=p$: then $2n$ in $\kappa^2$ becomes $n+p$. With $10^{15}\,\mathrm{cm^{-3}}$ of one species and hardly any of the other, the carrier-screening part falls by $\sqrt2$ to 0.82~meV, and the dopant ions add effects not treated here. The choice of $\varepsilon_r$ matters too. The static value suits slow carriers: their plasmon energy is 1.35~meV, against roughly 36~meV for the optical phonon. The high-frequency value 10.9 would give 1.50~meV, 29\% more. The hole mass matters little in this model: $m_h=0.35\,m_0$ changes the fuller static result by less than 0.001~meV.

\section*{Variation 1: the pair energy from thermodynamics}

\emph{Find the interaction part of the chemical potential of an electron--hole pair by classical statistics, and the potential fluctuations that static GW omits.}

Let $N_{\mathbf q}$ be a Fourier component of the hole density minus the electron density, and $v_q=e^2/(\varepsilon q^2)$. A fluctuation costs Coulomb energy and, through the entropy of $2n$ independent particles per volume, an ideal-gas free energy. In volume $V$ the cost per mode is
\begin{equation}
\frac{|N_{\mathbf q}|^2}{2V}\left(v_q+\frac{k_BT}{2n}\right).
\label{eq:cost}
\end{equation}
Interactions stiffen the mode by the factor $1+2nv_q/k_BT=1+\kappa^2/q^2$. A Gaussian integral then adds $\tfrac12k_BT\ln(1+\kappa^2/q^2)$ to the free energy. The particles' interaction with themselves, $\tfrac12(2n)v_q=\tfrac12k_BT\kappa^2/q^2$, must be removed:
\begin{equation}
\frac FV=\frac{k_BT}{2}\int\!\frac{d^3q}{(2\pi)^3}
\left[\ln\!\left(1+\frac{\kappa^2}{q^2}\right)-\frac{\kappa^2}{q^2}\right].
\end{equation}
Adding a pair raises $n$ for both species. Since $d\kappa^2/dn=\kappa^2/n$,
\begin{align}
\frac{d(F/V)}{dn}&=\frac{k_BT\kappa^2}{2n}\int\!\frac{d^3q}{(2\pi)^3}
\left[\frac1{q^2+\kappa^2}-\frac1{q^2}\right]\nonumber\\
&=\frac{e^2}{\varepsilon}\left(-\frac{\kappa}{4\pi}\right)=\Delta E_g .
\end{align}
The integral is that of Eq.~(\ref{eq:w0}), and $k_BT\kappa^2/2n=e^2/\varepsilon$. Numerical differentiation of $F/V$ also gives $-1.163$~meV. Static GW thus reproduces the classical pair energy at leading order.

This energy governs the carrier product. For Boltzmann carriers the quasi-Fermi splitting is $E_g+\Delta E_g+k_BT\ln(np/N_cN_v)$, with $N_c$ and $N_v$ the effective densities of states. At fixed splitting, and with $\kappa$ held at its value for $10^{15}\,\mathrm{cm^{-3}}$, $np$ is larger by $e^{|\Delta E_g|/k_BT}=e^{0.0450}$, or 4.6\%, than without the narrowing.

The same modes produce a fluctuating potential. Equation (\ref{eq:cost}) and equipartition give $\langle|N_{\mathbf q}|^2\rangle/V=k_BT/(v_q+k_BT/2n)=2nq^2/(q^2+\kappa^2)$. With $2nv_q=k_BT\kappa^2/q^2$, the variance of a carrier's potential energy is
\begin{align}
\langle(e\phi)^2\rangle&=\int\!\frac{d^3q}{(2\pi)^3}\,v_q^2\,\frac{2nq^2}{q^2+\kappa^2}
=k_BT\,\frac{e^2}{\varepsilon}\int\!\frac{d^3q}{(2\pi)^3}\,\frac{\kappa^2}{q^2(q^2+\kappa^2)}\nonumber\\
&=k_BT\,\frac{e^2}{\varepsilon}\int\!\frac{d^3q}{(2\pi)^3}
\left[\frac1{q^2}-\frac1{q^2+\kappa^2}\right]=k_BT\,|\Delta E_g| .
\end{align}
Its root is 5.5~meV, nearly five times the narrowing. A smooth potential moves both edges together and leaves the local gap alone, but it scatters and broadens states of definite momentum. Equation (\ref{eq:result}) is therefore reliable as a pair energy, not as the position of the zero-momentum spectral peak. Dynamic corrections to that peak, not computed here, may be as large as the shift itself.

\section*{Variation 2: the first corrections within static GW}

\emph{Find the leading effects of the finite thermal wavelength and of exchange with the free carriers.}

\textbf{Weaker screening at short wavelength.} For Boltzmann occupations, write the fraction in Eq.~(\ref{eq:pi}) with
\begin{equation}
\frac{e^{-E_1/k_BT}-e^{-E_2/k_BT}}{E_2-E_1}=\frac1{k_BT}\int_0^1\!ds\,e^{-[(1-s)E_1+sE_2]/k_BT}.
\end{equation}
Since $(1-s)k^2+s(\mathbf k+\mathbf q)^2=(\mathbf k+s\mathbf q)^2+s(1-s)q^2$, shifting $\mathbf k$ gives
\begin{equation}
\Pi(q)=\frac n{k_BT}\int_0^1\!ds\,e^{-as(1-s)q^2},\qquad a=\frac{\hbar^2}{2mk_BT}=\frac{\lambda^2}{4\pi}.
\end{equation}
The reduction matters at $q\sim1/\lambda\gg\kappa$, where the integrand of Eq.~(\ref{eq:w0}) is simply $\kappa^2/q^2$. Each species supplies half of $\kappa^2$, so it lowers the integral $\pi\kappa/2$ by
\begin{equation}
\frac{\kappa^2}2\int_0^1\!ds\int_0^\infty\!dq\,\frac{1-e^{-as(1-s)q^2}}{q^2}
=\frac{\kappa^2}2\sqrt{\pi a}\int_0^1\!ds\,\sqrt{s(1-s)}
=\frac{\kappa^2}{2}\,\frac{\lambda}{2}\,\frac{\pi}{8}=\frac{\pi\kappa^2\lambda}{32}.
\end{equation}
The $q$ integral follows by parts. Relative to $\pi\kappa/2$ this is $\kappa\lambda/16$ per species.

\textbf{Free-carrier exchange.} The last term of Eq.~(\ref{eq:ds}) lowers the conduction edge through the electrons and raises the valence edge through the missing valence electrons. With $f=(n\lambda^3/2)e^{-aq^2}$, each species narrows the gap by
\begin{align}
X&=\frac{e^2}{2\pi^2\varepsilon}\,\frac{n\lambda^3}2\int_0^\infty\!dq\,e^{-aq^2}
\left[1-\frac{\kappa^2}{q^2+\kappa^2}\right]\nonumber\\
&\simeq\frac{e^2}{2\pi^2\varepsilon}\,\frac{n\lambda^3}2
\left[\frac\pi\lambda-\frac{\pi\kappa}2\right]
=\frac{e^2n\lambda^2}{4\pi\varepsilon}\left(1-\frac{\kappa\lambda}2\right).
\end{align}
Its leading part varies as $n/T$, one power of $\sqrt{n/T}$ beyond the Debye term. Relative to $|\Delta E_g|$, the corrections sum to
\begin{equation}
\frac{n(\lambda_e^2+\lambda_h^2)}\kappa-\frac{n(\lambda_e^3+\lambda_h^3)}2-\frac{\kappa(\lambda_e+\lambda_h)}{16}
=3.0\%-0.2\%-1.5\%=1.3\%,
\end{equation}
in agreement with the 1.3\% excess of the fuller static result at $10^{15}\,\mathrm{cm^{-3}}$. The small excess thus hides a partial cancellation. These corrections refer to the static self-energy at zero momentum; they do not carry over to the pair energy of Variation~1, and they omit the error from the finite range of $\rho_v$.

The three terms vary as $n^{1/2}T^{-1/2}$, $nT^{-3/2}$ and $n^{1/2}T^{-1}$. The last two are not functions of $n/T$, so neither is the corrected shift. Raising $n$ and $T$ fourfold together, formally with all material parameters fixed, leaves Eq.~(\ref{eq:result}) at 1.163~meV but moves the fuller result from 1.178 to 1.188~meV. The complete set of values is in the numerical output.

\section*{Computed results}
\begin{verbatim}
input: eps_r 12.9, m_e 0.067 m0, m_h 0.5 m0 (rough GaAs)
input: n = p = 1.0e+15 cm^-3, T = 300 K
e^2/(4 pi eps0) = 1.43996 eV nm
kT = 25.852 meV
Debye length 1/kappa = 95.99 nm
kappa = 0.010417 1/nm
thermal wavelength: electron 16.63 nm, hole 6.09 nm
Debye gap narrowing = 1.1628 meV = 1.1628e-03 eV
shift of each band edge = 0.5814 meV
full static: |Delta W(0)| = 1.1458 meV
full static: electron exchange = 0.0283 meV
full static: hole exchange = 0.0040 meV
full static gap narrowing = 1.1781 meV
full/Debye - 1 = 1.31 %
shift on halving both meshes = 6.7e-08 meV
exponents at 1e+13 cm^-3: n 0.5009, T -0.5002
exponents at 1e+15 cm^-3: n 0.5055, T -0.4973
n 1e+13 cm^-3, 300 K: Debye 0.1163, full 0.1165 meV
n 1e+14 cm^-3, 300 K: Debye 0.3677, full 0.3694 meV
n 1e+15 cm^-3, 300 K: Debye 1.1628, full 1.1781 meV
n 1e+16 cm^-3, 300 K: Debye 3.6772, full 3.7841 meV
n 1e+17 cm^-3, 300 K: Debye 11.6283, full 11.8170 meV
T 150 K, 1e15 cm^-3: Debye 1.6445, full 1.6569 meV
T 300 K, 1e15 cm^-3: Debye 1.1628, full 1.1781 meV
T 450 K, 1e15 cm^-3: Debye 0.9494, full 0.9622 meV
4n and 4T together: full 1.1878 meV (scaling check)
chain, kappa*spacing 0.01: gap shift/|Delta W(0)| = -0.98842, valence +0.49421, conduction -0.49421
chain, kappa*spacing 0.005: gap shift/|Delta W(0)| = -0.99414, valence +0.49707, conduction -0.49707
pair energy from ring free energy = -1.1628 meV
rise of np at fixed quasi-Fermi splitting = 4.60 %
degeneracy n lam^3/2: electron 0.00230, hole 0.00011
coupling e^2 kappa/(4 pi eps kT) = 0.0450
carriers of both signs in a Debye sphere = 7.41
rms thermal potential energy = 5.483 meV
exciton binding (model) = 4.83 meV
bound/free pair ratio = 0.67 %
plasmon 1.35 meV, LO phonon 36 meV (rough input)
Debye narrowing with eps_r 10.9 (high frequency) = 1.4971 meV
full narrowing with m_h 0.35 m0 = 1.1789 meV
\end{verbatim}
